# Kirkendall Cells That Grow and Shrink, and Darken's Equation: test program

```python
"""
Result under test: a binary diffusion couple simulated in the lattice frame, with
cells that grow and shrink as unequal atom fluxes cross their walls, reproduces in
laboratory coordinates Darken's equation
    dX/dt = d/dx( Dtilde dX/dx ),  Dtilde = [(1-X) D_A + X D_B] Phi(X).
X: atomic fraction of A;  D_A, D_B: tracer diffusion coefficients (um^2/s);
Phi = 1 - 2 w X (1-X): thermodynamic factor, w = omega/kT (regular solution);
P = integral of Phi dX;  a, b: atoms per area times atomic volume (um);
eta = x/sqrt(t);  V = marker velocity times sqrt(t).
A is on the left. Parameters are rough values in the regime of silver (A) - gold (B).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import erfc

# ---------------- inputs ----------------
temperature = 1173.0                 # K
omega = -0.16                        # eV, mixing parameter
D_A, D_B = 0.2, 0.1                  # um^2/s
anneal = 10 * 3600.0                 # s
half_length = 800.0                  # um
kT = constants.k * temperature / constants.e
w = omega / kT
root_t = np.sqrt(anneal)


def phi(x):
    return 1 - 2 * w * x * (1 - x)


def weighted_composition(x):
    return x * (1 + w * x * (2 * x / 3 - 1))


# thermodynamic factor from the chemical potentials of both species
def mu_a(x):
    return kT * np.log(x) + omega * (1 - x) ** 2


def mu_b(x):
    return kT * np.log(1 - x) + omega * x ** 2


for x in (0.15, 0.5, 0.8):
    d = 1e-5
    from_a = x / kT * (mu_a(x + d) - mu_a(x - d)) / (2 * d)
    from_b = -(1 - x) / kT * (mu_b(x + d) - mu_b(x - d)) / (2 * d)
    assert abs(from_a - phi(x)) < 1e-6 and abs(from_b - phi(x)) < 1e-6
    assert abs(quad(phi, 0, x)[0] - weighted_composition(x)) < 1e-10


# ---------------- tracer coefficient laws ----------------
def constant_law(x):
    return D_A, D_B


gold_rise = 1.6                      # D_B in pure B over D_B in pure A


def varying_law(x):
    return D_A, D_B * gold_rise ** (1 - x)


f_corr = 0.7815                      # fcc tracer correlation factor
M0 = 2 * f_corr / (1 - f_corr)


def vacancy_wind_law(x):
    wind = 2 * (D_A - D_B) / (M0 * (x * D_A + (1 - x) * D_B))
    return D_A * (1 + x * wind), D_B * (1 - (1 - x) * wind)


for x in (0.1, 0.5, 0.9):
    da, db = vacancy_wind_law(x)
    assert abs((da - db) / (D_A - D_B) - 1 / f_corr) < 1e-12


# ---------------- lattice-frame simulation ----------------
def simulate(a, b, time, steps, law, vol_b=1.0):
    """Move atoms between cells; vol_b is the atomic volume of B over that of A."""
    a, b = a.copy(), b.copy()
    dt = time / steps
    for _ in range(steps):
        h = a + vol_b * b
        x = a / (a + b)
        left, right = h[:-1], h[1:]
        both = left + right
        x_face = (right * x[:-1] + left * x[1:]) / both
        p = weighted_composition(x)
        grad = 2 * (p[1:] - p[:-1]) / both
        if vol_b != 1.0:
            grad = grad / (x_face + vol_b * (1 - x_face))
        da, db = law(x_face)
        move_a = -da * grad * dt
        move_b = db * grad * dt
        a[:-1] -= move_a
        a[1:] += move_a
        b[:-1] -= move_b
        b[1:] += move_b
    return a, b


def step_count(h0, time):
    return int(np.ceil(time / (0.1 * h0 ** 2 / (D_A * phi(0.5)))))


def step_couple(h0, vol_b=1.0):
    n = int(round(2 * half_length / h0))
    on_left = np.arange(n) < n // 2
    return np.where(on_left, h0, 0.0), np.where(on_left, 0.0, h0 / vol_b)


def laboratory_map(a, b, start, vol_b=1.0):
    walls = start + np.concatenate(([0.0], np.cumsum(a + vol_b * b)))
    return walls, 0.5 * (walls[1:] + walls[:-1]), a / (a + b)


# ---------------- Darken's equation in eta = x/sqrt(t) ----------------
def mix_darken(x):
    return (1 - x) * D_A + x * D_B


def mix_swapped(x):
    return x * D_A + (1 - x) * D_B


def similarity(mix):
    def rhs(eta, y):
        slope = y[1] / (mix(y[0]) * phi(y[0]))
        return np.vstack([slope, -0.5 * eta * slope])

    def ends(left, right):
        return np.array([left[0] - 1, right[0]])

    eta = np.linspace(-4.5, 4.5, 301)
    guess_x = 0.5 * erfc(eta / np.sqrt(0.8))
    guess_f = -0.2 * np.exp(-eta ** 2 / 0.8) / np.sqrt(0.8 * np.pi)
    sol = solve_bvp(rhs, ends, eta, np.vstack([guess_x, guess_f]),
                    tol=1e-7, max_nodes=30000)
    assert sol.success
    return sol.sol


darken = similarity(mix_darken)
swapped = similarity(mix_swapped)


def V(eta):
    x, flux = darken(eta)
    return (D_A - D_B) * flux / mix_darken(x)


eta_K = brentq(lambda e: e - 2 * V(e), -1.5, 0.0, xtol=1e-12)
X_K = float(darken(eta_K)[0])
x_K = eta_K * root_t
fine = np.linspace(-3, 3, 6001)
V_fine = V(fine)
eta_fastest = fine[np.argmin(V_fine)]
assert abs(eta_fastest - eta_K) < 0.01


def marker_from_darken(start):
    eta0 = 4.4 * np.sign(start)
    t0 = (start / eta0) ** 2
    s = solve_ivp(lambda u, e: V(e) - e / 2, (np.log(t0), np.log(anneal)),
                  [eta0], rtol=1e-8, atol=1e-10)
    return s.y[0, -1] * root_t


# ---------------- step couple: refinement and comparison ----------------
widths = (8.0, 4.0, 2.0)
profile_err, marker_err, runs = [], [], {}
for h0 in widths:
    a0, b0 = step_couple(h0)
    a, b = simulate(a0, b0, anneal, step_count(h0, anneal), constant_law)
    walls, centres, X = laboratory_map(a, b, -half_length)
    assert abs(walls[-1] - half_length) < 1e-7
    inside = np.abs(centres / root_t) < 4.1
    ref = darken(centres[inside] / root_t)[0]
    profile_err.append(np.max(np.abs(X[inside] - ref)))
    marker_err.append(abs(walls[len(a) // 2] - x_K))
    runs[h0] = (a, b, walls, centres, X)
assert profile_err[1] < 0.6 * profile_err[0]
assert profile_err[2] < 0.6 * profile_err[1]
assert profile_err[2] < 1e-3
assert marker_err[2] < 0.2 and marker_err[2] < marker_err[0]

a, b, walls, centres, X = runs[2.0]
mid = len(a) // 2
inside = np.abs(centres / root_t) < 4.1
swapped_err = np.max(np.abs(X[inside] - swapped(centres[inside] / root_t)[0]))
assert swapped_err > 20 * profile_err[2]

markers = []
for start in (-80.0, 80.0):
    sim = walls[mid + int(round(start / 2.0))]
    ref = marker_from_darken(start)
    assert abs(sim - ref) < 0.2
    markers.append((start, sim, ref))

# closed form for cell stretch beside the Kirkendall plane
stretch_sim = ((a + b)[mid - 1] / 2.0, (a + b)[mid] / 2.0)
stretch_ref = (D_B / mix_darken(X_K), D_A / mix_darken(X_K))
for s, r in zip(stretch_sim, stretch_ref):
    assert abs(s / r - 1) < 0.01
ratio = D_B / D_A
a0, b0 = step_couple(2.0)
drift_constant = np.max(np.abs(b + ratio * a - b0 - ratio * a0)) / 2.0
assert drift_constant < 1e-9

# ---------------- finite smooth couple on a fixed laboratory grid ----------------
box, box_time = 200.0, 5 * 3600.0


def smooth_profile(n):
    s = (np.arange(n) + 0.5) / n
    return 0.5 + 0.3 * np.cos(np.pi * s) + 0.15 * np.cos(2 * np.pi * s)


n_fixed = 320
dx = box / n_fixed


def fixed_grid_rhs(t, x):
    xf = 0.5 * (x[1:] + x[:-1])
    da, db = varying_law(xf)
    flux = -((1 - xf) * da + xf * db) * phi(xf) * np.diff(x) / dx
    return -np.diff(np.concatenate(([0.0], flux, [0.0]))) / dx


fixed = solve_ivp(fixed_grid_rhs, (0, box_time), smooth_profile(n_fixed),
                  method="LSODA", lband=1, uband=1, rtol=1e-8, atol=1e-10)
assert fixed.success
fixed_X = CubicSpline((np.arange(n_fixed) + 0.5) * dx, fixed.y[:, -1])
box_err = []
for n in (40, 80):
    h0, x0 = box / n, smooth_profile(n)
    aa, bb = simulate(h0 * x0, h0 * (1 - x0), box_time,
                      step_count(h0, box_time), varying_law)
    ww, cc, xx = laboratory_map(aa, bb, 0.0)
    assert abs(ww[-1] - box) < 1e-8
    box_err.append(np.max(np.abs(xx - fixed_X(cc))))
assert 3.0 < box_err[0] / box_err[1] < 5.3
assert box_err[1] < 2e-3

# ---------------- sizes of neglected effects ----------------
base = runs[4.0]
base_shift = base[2][len(base[0]) // 2]
vol_ratio = 0.994                    # rough atomic volume of gold over silver at room temperature
effects = []
for name, law, vol in (("vacancy wind", vacancy_wind_law, 1.0),
                       ("varying D_B (base value in pure A)", varying_law, 1.0),
                       ("unequal volume", constant_law, vol_ratio)):
    a0, b0 = step_couple(4.0, vol)
    aa, bb = simulate(a0, b0, anneal, step_count(4.0, anneal), law, vol)
    ww, cc, xx = laboratory_map(aa, bb, -half_length, vol)
    change = np.max(np.abs(np.interp(base[3], cc, xx) - base[4]))
    effects.append((name, ww[len(aa) // 2], change))
    if name == "varying D_B (base value in pure A)":
        drift_varying = np.max(np.abs(bb + ratio * aa - b0 - ratio * a0)) / 4.0
assert drift_varying > 0.01

# relative vacancy supersaturation midway between planar sinks
sink_gap = 10.0                      # um
rate = np.max(np.abs(np.gradient(V_fine, fine))) / anneal
nodes = 21
dz = sink_gap / (nodes + 1)
laplace = (np.diag(-2 * np.ones(nodes)) + np.diag(np.ones(nodes - 1), 1)
           + np.diag(np.ones(nodes - 1), -1)) / dz ** 2
excess = np.linalg.solve(laplace, -rate / D_B * np.ones(nodes)).max()
assert abs(excess / (rate * sink_gap ** 2 / (8 * D_B)) - 1) < 1e-8

vacancy_energy, activation, dT = 1.0, 1.9, 5.0      # eV, eV, K (rough)
vacancy_fraction = np.exp(-vacancy_energy / kT)
k_ev = constants.k / constants.e
D_gain = np.exp(activation / k_ev * (1 / temperature - 1 / (temperature + dT)))
melting_A = 1235.0                   # K, rough

# ---------------- output ----------------
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"omega {omega:.2f} eV, w = omega/kT {w:.4f}, Phi(0.5) {phi(0.5):.4f}")
print(f"D_A* {D_A:.2f} um^2/s, D_B* {D_B:.2f} um^2/s")
print(f"D_A* {D_A * 1e-12:.1e} m^2/s, D_B* {D_B * 1e-12:.1e} m^2/s")
print(f"anneal {anneal:.0f} s = {anneal / 3600:.0f} h, half length {half_length:.0f} um")
print(f"Dtilde at X=0, 0.5, 1: {D_A:.3f}, {mix_darken(0.5) * phi(0.5):.4f}, {D_B:.3f} um^2/s")
h0 = 8.0
steps = step_count(h0, anneal)
a0, b0 = step_couple(h0)
a1, b1 = simulate(a0, b0, anneal / steps, 1, constant_law)
m = len(a0) // 2
print(f"first step: cell width {h0:.0f} um, steps in run {steps}, dt {anneal / steps:.4f} s")
print(f"first step: P(1)-P(0) {weighted_composition(1.0):.4f}")
print(f"first step: A moved right {a1[m]:.4f} um, B moved left {b1[m - 1]:.4f} um")
print(f"first step: new widths left {(a1 + b1)[m - 1]:.4f}, right {(a1 + b1)[m]:.4f} um")
print("lab position (um), X lattice run (2 um cells), X Darken:")
for pos in (-300, -150, 0, 150, 300):
    print(f"  {pos:5d}  {np.interp(pos, centres, X):.5f}  {float(darken(pos / root_t)[0]):.5f}")
print("initial cell width (um), largest X error, interface marker error (um):")
for h0, e, me in zip(widths, profile_err, marker_err):
    print(f"  {h0:.0f}  {e:.2e}  {me:.2e}")
print(f"largest X difference with interchanged weights {swapped_err:.4f}")
print(f"eta_K {eta_K:.5f} um/s^0.5, X_K {X_K:.5f}")
print(f"eta of fastest marker {eta_fastest:.3f} um/s^0.5")
print(f"interface marker: lattice {walls[mid]:.3f} um, Darken {x_K:.3f} um")
print(f"interface marker velocity at end {V(eta_K) / root_t * 3600:.4f} um/h")
for start, sim, ref in markers:
    print(f"marker from {start:.0f} um: lattice {sim:.3f} um, Darken {ref:.3f} um")
print(f"stretch left of marker: run {stretch_sim[0]:.4f}, formula {stretch_ref[0]:.4f}")
print(f"stretch right of marker: run {stretch_sim[1]:.4f}, formula {stretch_ref[1]:.4f}")
print(f"drift of (b + r a)/h0: constant ratio {drift_constant:.1e}, varying {drift_varying:.4f}")
print(f"finite couple: length {box:.0f} um, time {box_time / 3600:.0f} h, D_B* rise {gold_rise:.1f}")
print(f"finite couple X error: 40 cells {box_err[0]:.2e}, 80 cells {box_err[1]:.2e}")
print(f"finite couple error ratio {box_err[0] / box_err[1]:.3f}")
print(f"fcc correlation factor {f_corr:.4f}, velocity factor 1/f {1 / f_corr:.4f}")
print(f"rough room-temperature volume ratio B/A {vol_ratio:.3f}; base marker (4 um cells) {base_shift:.3f} um")
for name, shift, change in effects:
    print(f"{name}: marker {shift:.3f} um ({100 * (shift / base_shift - 1):+.2f} %), "
          f"largest X change {change:.5f}")
print(f"largest strain rate at end {rate:.2e} 1/s, sink spacing {sink_gap:.0f} um")
print(f"relative vacancy supersaturation at end {excess:.2e}")
print(f"vacancy energy {vacancy_energy:.1f} eV (rough), equilibrium fraction {vacancy_fraction:.1e}")
print(f"furnace error {dT:.0f} K, activation {activation:.1f} eV (rough): D {100 * (D_gain - 1):+.1f} %, "
      f"marker {100 * (np.sqrt(D_gain) - 1):+.1f} %")
print(f"rough melting point of A {melting_A:.0f} K, margin {melting_A - temperature:.0f} K")
print("finished without a failed check")
```

It prints:

```
temperature 1173 K, kT 0.10108 eV
omega -0.16 eV, w = omega/kT -1.5829, Phi(0.5) 1.7914
D_A* 0.20 um^2/s, D_B* 0.10 um^2/s
D_A* 2.0e-13 m^2/s, D_B* 1.0e-13 m^2/s
anneal 36000 s = 10 h, half length 800 um
Dtilde at X=0, 0.5, 1: 0.200, 0.2687, 0.100 um^2/s
first step: cell width 8 um, steps in run 2016, dt 17.8571 s
first step: P(1)-P(0) 1.5276
first step: A moved right 0.6820 um, B moved left 0.3410 um
first step: new widths left 7.6590, right 8.3410 um
lab position (um), X lattice run (2 um cells), X Darken:
   -300  0.99897  0.99897
   -150  0.87737  0.87737
      0  0.47375  0.47375
    150  0.13915  0.13915
    300  0.01069  0.01069
initial cell width (um), largest X error, interface marker error (um):
  8  1.34e-04  1.31e-02
  4  3.20e-05  3.10e-03
  2  7.62e-06  7.31e-04
largest X difference with interchanged weights 0.0525
eta_K -0.18887 um/s^0.5, X_K 0.57245
eta of fastest marker -0.189 um/s^0.5
interface marker: lattice -35.834 um, Darken -35.835 um
interface marker velocity at end -1.7917 um/h
marker from -80 um: lattice -95.375 um, Darken -95.376 um
marker from 80 um: lattice 66.412 um, Darken 66.411 um
stretch left of marker: run 0.7015, formula 0.7005
stretch right of marker: run 1.3972, formula 1.4010
drift of (b + r a)/h0: constant ratio 3.2e-14, varying 0.2234
finite couple: length 200 um, time 5 h, D_B* rise 1.6
finite couple X error: 40 cells 2.51e-05, 80 cells 5.73e-06
finite couple error ratio 4.381
fcc correlation factor 0.7815, velocity factor 1/f 1.2796
rough room-temperature volume ratio B/A 0.994; base marker (4 um cells) -35.832 um
vacancy wind: marker -44.997 um (+25.58 %), largest X change 0.00453
varying D_B (base value in pure A): marker -25.819 um (-27.94 %), largest X change 0.01277
unequal volume: marker -36.151 um (+0.89 %), largest X change 0.00136
largest strain rate at end 3.54e-06 1/s, sink spacing 10 um
relative vacancy supersaturation at end 4.42e-04
vacancy energy 1.0 eV (rough), equilibrium fraction 5.1e-05
furnace error 5 K, activation 1.9 eV (rough): D +8.3 %, marker +4.1 %
rough melting point of A 1235 K, margin 62 K
finished without a failed check
```
